# How far a Hall dose can fall below the active dose

Dear colleague,

When the mobility in your annealed layer changes with depth, the Hall measurement returns a dose $N_H$ that is at most the electron dose $N$. The shortfall is limited by the range of the mobility. If the local mobility $\mu$ lies between $\mu_1$ and $\mu_2$, then

$$\frac{4\mu_1\mu_2}{(\mu_1+\mu_2)^2}\;\le\;\frac{N_H}{N}\;\le\;1 .$$

Below I derive both sides from the motion of the electrons. On the way a tighter lower bound appears, which uses the Hall mobility from the same measurement. A model phosphorus emitter with a kink and a tail then puts numbers to all three bounds.

## Premises and conventions

The depth $x$ runs from the surface, $x=0$, to the lower edge of the layer, $x=d$. The current is driven along $y$, the Hall field is read along $z$, and $(x,y,z)$ is right-handed. The magnetic field has the component $B>0$ along $+x$. The elementary charge is $q>0$, so an electron carries $-q$.

1. Electrons are the sole carriers. Their density is $n(x)\ge 0$, with a finite dose $N=\int_0^d n\,dx>0$. The junction at $x=d$ isolates the layer, so no current in the substrate adds to the measured one.
2. The state is steady. In the region between the voltage probes, $n$, $\mu$ and the electric field do not vary along $y$ or $z$.
3. All electrons at one depth share one isotropic mobility $\mu(x)$, and their in-plane drift velocity obeys $\mathbf v=-\mu(\mathbf E+\mathbf v\times\mathbf B)$. This is the premise of unit Hall factor: for constant $\mu$ it gives $N_H=N$, as the result of the next section shows.
4. Wherever $n>0$, the mobility satisfies $0<\mu_1\le\mu(x)\le\mu_2$.
5. The net current across the bar, along $z$, is zero, and the Hall coefficient is its limit for $B\to0$.
6. Each active phosphorus atom supplies one electron, which stays at the depth of its donor. Compensating acceptors and depleted edges are left out of the model.

Premise 6 makes $n$ the active phosphorus density and $N$ the active dose. The inequalities themselves use premises 1 to 5, so without premise 6 they still hold for the electron dose.

## From the drift of electrons to the Hall dose

In a steady state $\nabla\times\mathbf E=0$. Therefore $\partial E_y/\partial x=\partial E_x/\partial y$, and the right side vanishes by premise 2. The same argument applies to $E_z$. Both in-plane field components thus have the same value at every depth, and the sublayers conduct in parallel.

With $\mathbf B$ along $x$, the in-plane components of $\mathbf v\times\mathbf B$ are $(v_zB,\,-v_yB)$. Premise 3 becomes

$$v_y+\mu B\,v_z=-\mu E_y,\qquad v_z-\mu B\,v_y=-\mu E_z .$$

Insert the second equation into the first to find $v_y$, and the first into the second to find $v_z$:

$$v_y=\frac{-\mu E_y+\mu^2B\,E_z}{1+\mu^2B^2},\qquad
v_z=\frac{-\mu E_z-\mu^2B\,E_y}{1+\mu^2B^2}.$$

The current density is $\mathbf j=-qn\mathbf v$. Its integral over depth is the sheet current density $\mathbf K$, with components

$$K_y=G\,E_y-H\,E_z,\qquad K_z=H\,E_y+G\,E_z,$$

where

$$G=q\int_0^d\frac{n\mu}{1+\mu^2B^2}\,dx,\qquad
H=qB\int_0^d\frac{n\mu^2}{1+\mu^2B^2}\,dx .$$

The condition $K_z=0$ gives $E_z=-(H/G)E_y$. Then $K_y=(G^2+H^2)E_y/G$, and the sheet Hall coefficient is

$$R_H=\lim_{B\to0}\frac{E_z}{K_yB}=-\lim_{B\to0}\frac{H}{B\,(G^2+H^2)} .$$

To take the limit, note that $1/(1+\mu^2B^2)$ lies between $1/(1+\mu_2^2B^2)$ and 1 at every depth that holds electrons. Both ends tend to 1. With the abbreviation

$$M_k=\int_0^d n\mu^k\,dx,\qquad M_0=N,$$

it follows that $G\to qM_1$, $H/B\to qM_2$ and $H\to0$. Hence

$$R_H=-\frac{M_2}{q\,M_1^2}.$$

The Hall dose is defined by $N_H=1/(q|R_H|)$, so

$$N_H=\frac{M_1^2}{M_2}=\frac{\left(\int_0^d n\mu\,dx\right)^2}{\int_0^d n\mu^2\,dx}.$$

For constant $\mu$ this is $N^2\mu^2/(N\mu^2)=N$, as announced in premise 3.

The same measurement supplies the zero-field sheet resistance $R_s=1/(qM_1)$. The Hall mobility is defined from the two readings and follows as

$$\mu_H=\frac{1}{q\,R_s\,N_H}=\frac{M_1}{N_H}=\frac{M_2}{M_1}.$$

## The upper bound

Use the electron density as a weight and write

$$\langle f\rangle=\frac1N\int_0^d n f\,dx,\qquad m=\langle\mu\rangle=\frac{M_1}{N},\qquad \langle\mu^2\rangle=\frac{M_2}{N}.$$

In this notation $N_H/N=m^2/\langle\mu^2\rangle$. Let $s^2=\langle(\mu-m)^2\rangle$ be the variance of the mobility over the electrons. Expansion of the square gives $s^2=\langle\mu^2\rangle-2m\langle\mu\rangle+m^2=\langle\mu^2\rangle-m^2$, and therefore

$$\frac{N_H}{N}=\frac{m^2}{m^2+s^2}=\frac{1}{1+s^2/m^2}\le 1 .$$

Equality requires $s=0$, which means one mobility wherever there are electrons, apart from depths of total measure zero. The density $n$ itself may vary freely in that case. What lowers the Hall dose is thus the relative spread $s/m$ of the mobility, counted per electron.

## The lower bound

By premise 4 both factors of the following product are nonnegative wherever $n>0$:

$$(\mu-\mu_1)(\mu_2-\mu)\ge0
\quad\Longrightarrow\quad
\mu^2\le(\mu_1+\mu_2)\,\mu-\mu_1\mu_2 .$$

The average over the electrons preserves the inequality:

$$\langle\mu^2\rangle\le(\mu_1+\mu_2)\,m-\mu_1\mu_2 .$$

Since $\mu_H=M_2/M_1=\langle\mu^2\rangle/m$, the left side equals $\mu_Hm$. Rearranged, the inequality reads

$$m\,(\mu_1+\mu_2-\mu_H)\ge\mu_1\mu_2 .$$

The bracket is positive. Indeed, $\mu_1\mu\le\mu^2\le\mu_2\mu$ gives $\mu_1\le\mu_H\le\mu_2$ after averaging, so the bracket is at least $\mu_1$. Division by it is allowed. With $N_H/N=m^2/\langle\mu^2\rangle=m/\mu_H$ we obtain the tighter bound

$$\boxed{\;\frac{N_H}{N}\ge\frac{\mu_1\mu_2}{\mu_H\,(\mu_1+\mu_2-\mu_H)}\;}$$

To remove $\mu_H$, complete the square in the denominator:

$$\mu_H(\mu_1+\mu_2-\mu_H)=\frac{(\mu_1+\mu_2)^2}{4}-\left(\mu_H-\frac{\mu_1+\mu_2}{2}\right)^2\le\frac{(\mu_1+\mu_2)^2}{4}.$$

A larger denominator makes the fraction smaller, so

$$\boxed{\;\frac{N_H}{N}\ge\frac{4\mu_1\mu_2}{(\mu_1+\mu_2)^2}\;}$$

This proves the lower bound stated at the start.

## When the lower bounds are reached

The first boxed bound used one inequality, $(\mu-\mu_1)(\mu_2-\mu)\ge0$. It becomes an equality when every electron has either mobility $\mu_1$ or mobility $\mu_2$, whatever the split of the dose between the two.

The second boxed bound needs in addition $\mu_H=(\mu_1+\mu_2)/2$. Let $\mu_1<\mu_2$, and let a fraction $f$ of the electrons have mobility $\mu_1$. The condition is

$$f\mu_1^2+(1-f)\mu_2^2=\frac{\mu_1+\mu_2}{2}\,\bigl[f\mu_1+(1-f)\mu_2\bigr].$$

Move everything to one side and take out the common factor $(\mu_2-\mu_1)/2$. What remains is

$$f\mu_1=(1-f)\mu_2,\qquad\text{so}\qquad f=\frac{\mu_2}{\mu_1+\mu_2}.$$

The worst layer therefore consists of two parts with equal sheet conductance: a large dose of slow electrons and a smaller dose of fast ones. Because this layer satisfies all the premises, no larger lower bound can be proved from $\mu_1$ and $\mu_2$ alone.

## How to read your data with it

Solved for the unknown dose, the results form a chain:

$$N_H\;\le\;N\;\le\;N_H\,\frac{\mu_H(\mu_1+\mu_2-\mu_H)}{\mu_1\mu_2}\;\le\;N_H\,\frac{(\mu_1+\mu_2)^2}{4\mu_1\mu_2}.$$

You need an interval that contains the mobility, not the mobility profile. A cautious, wider interval keeps the bounds valid at the price of sharpness. For the tighter bound this follows from

$$\frac{\partial}{\partial\mu_1}\frac{\mu_1\mu_2}{\mu_1+\mu_2-\mu_H}=\frac{\mu_2(\mu_2-\mu_H)}{(\mu_1+\mu_2-\mu_H)^2}\ge0,$$

$$\frac{\partial}{\partial\mu_2}\frac{\mu_1\mu_2}{\mu_1+\mu_2-\mu_H}=-\frac{\mu_1(\mu_H-\mu_1)}{(\mu_1+\mu_2-\mu_H)^2}\le0 .$$

A smaller $\mu_1$ or a larger $\mu_2$ can thus lower the bound but cannot raise it.

The chain also limits the inactive dose. Let $Q$ be the total phosphorus dose in the layer, active and inactive together. The inactive dose is $Q-N$, and

$$Q-N_H\,\frac{\mu_H(\mu_1+\mu_2-\mu_H)}{\mu_1\mu_2}\;\le\;Q-N\;\le\;Q-N_H .$$

The difference $Q-N_H$ is therefore an upper limit on the clustered dose. It counts the Hall shortfall $N-N_H$ as if it were inactive phosphorus.

## A phosphorus emitter with a kink and a tail

Consider a model emitter with three sections.

- **Plateau.** From the surface to an assumed depth of 100 nm, the active density is constant at an assumed $n_s=$ 2 × 10²⁰ cm⁻³. Clusters hold a further assumed 10²⁰ cm⁻³ of inactive phosphorus here.
- **Kink.** The active density falls exponentially to an assumed $n_k=$ 2 × 10¹⁹ cm⁻³ at an assumed depth of 150 nm.
- **Tail.** It then falls exponentially, with a longer decay length, to an assumed $n_j=$ 10¹⁷ cm⁻³ at the lower edge, at an assumed depth of 500 nm.

For the mobility I take the model law

$$\mu(n)=\mu_c+\Delta\,\frac{n_r}{n_r+n},$$

with assumed parameters $\mu_c=$ 60 cm²/(V s), $\Delta=$ 940 cm²/(V s) and $n_r=$ 10¹⁸ cm⁻³. The clusters are assumed to leave this law unchanged. All results below belong to this model.

Since $\mu(n)$ decreases with $n$, its extremes lie at the ends of the density range:

- $\mu_1=\mu(n_s)=$ 64.7 cm²/(V s), in the plateau;
- $\mu_2=\mu(n_j)=$ 915 cm²/(V s), at the lower edge.

### The integrals

The plateau, of thickness $x_p$, contributes $n_sx_p\,\mu_1^k$ to $M_k$. In an exponential section of length $L$, where the density falls from $a$ to $b$, the decay length is $\ell=L/\ln(a/b)$ and $dx=-\ell\,dn/n$. Hence

$$\int n\mu^k\,dx=\ell\int_b^a\mu(n)^k\,dn .$$

With $\Lambda=\ln\dfrac{n_r+a}{n_r+b}$, the three integrals are

$$\int n\,dx=\ell\,(a-b),$$

$$\int n\mu\,dx=\ell\,\bigl[\mu_c(a-b)+\Delta n_r\Lambda\bigr],$$

$$\int n\mu^2dx=\ell\left[\mu_c^2(a-b)+2\mu_c\Delta n_r\Lambda+\Delta^2n_r^2\left(\frac{1}{n_r+b}-\frac{1}{n_r+a}\right)\right].$$

The sections share the totals as follows.

| Section | Active dose (cm⁻²) | Share of $N$ | Share of $M_1$ | Share of $M_2$ |
|---|---|---|---|---|
| Plateau | 2.00 × 10¹⁵ | 0.793 | 0.704 | 0.462 |
| Kink | 3.91 × 10¹⁴ | 0.155 | 0.153 | 0.113 |
| Tail | 1.31 × 10¹⁴ | 0.0521 | 0.143 | 0.425 |

The share of the tail grows from $N$ to $M_1$ to $M_2$, because each further power of $\mu$ favours the fast electrons. Its large share of $M_2$, which stands in the denominator of $N_H$, pulls the Hall dose down.

### The readings and the bounds

The true active dose of the model is $N=$ 2.52 × 10¹⁵ cm⁻². A Hall measurement on it would give

- sheet resistance $R_s=$ 34.0 Ω per square;
- Hall dose $N_H=$ 1.86 × 10¹⁵ cm⁻²;
- Hall mobility $\mu_H=$ 98.6 cm²/(V s).

The ratio and its bounds are:

| Quantity | Value |
|---|---|
| Lower bound from $\mu_1,\mu_2$ | 0.247 |
| Lower bound from $\mu_1,\mu_2,\mu_H$ | 0.681 |
| $N_H/N$ of the model | 0.738 |
| Upper bound | 1 |

From the readings and the mobility interval, without the profile, you would conclude that $N$ lies between 1.86 × 10¹⁵ and 2.73 × 10¹⁵ cm⁻². The mobility interval without $\mu_H$ would raise the upper limit to 7.55 × 10¹⁵ cm⁻².

For the clusters, take the total phosphorus dose of the model, $Q=$ 3.52 × 10¹⁵ cm⁻². The difference $Q-N_H$ is 1.66 × 10¹⁵ cm⁻², whereas the clusters hold 1.00 × 10¹⁵ cm⁻². The tighter bound adds the lower limit 7.89 × 10¹⁴ cm⁻², so this measurement proves that clustered phosphorus is present. The bound from $\mu_1$ and $\mu_2$ alone cannot do so here, because its upper limit on $N$ exceeds $Q$.